# Interaction of two electrons at a vacuum–SiO$_2$ interface: a program that tests the result

```python
# Result under test: two electrons a distance r apart in the plane between
# half-spaces of dielectric constants eps1 and eps2 repel with the energy
#   V(r) = e^2 / (4 pi eps0 kappa r),   kappa = (eps1 + eps2)/2.
# With a thin polarizable channel in that plane (sheet susceptibility chi,
# a length) this is the limit r >> rho, where rho = chi/(2 kappa), of
#   V(r) = e^2/(4 pi eps0 kappa) * pi/(2 rho) * [H0(r/rho) - Y0(r/rho)],
# H0 = Struve function, Y0 = Bessel function of the second kind.
# Lengths are in nm, wave numbers in 1/nm, energies in meV.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

mp.mp.dps = 25
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9 * 1e3  # meV nm

eps_vacuum = 1.0
eps_oxide = 3.9
eps_oxide_fast = 2.1   # rough value without the response of the ions
distance = 10.0
chi = 5.0              # round model value for the channel


def average(eps1, eps2):
    return 0.5 * (eps1 + eps2)


def bare_energy(r, kappa):
    return coulomb / (kappa * r)


def channel_ratio(r, rho):
    """Energy with the channel divided by the asymptotic energy."""
    x = mp.mpf(r) / mp.mpf(rho)
    return mp.pi * x / 2 * (mp.struveh(0, x) - mp.bessely(0, x))


def displacement_flux(eps1, eps2, centre):
    """Flux of D / (4 pi) through a unit sphere centred at height centre,
    for the potential 1/(kappa R) of a unit charge at the origin."""
    kappa = average(eps1, eps2)

    def integrand(u):
        z = centre + u
        s2 = 1 - u * u
        eps = eps1 if z > 0 else eps2
        return eps * (s2 + z * u) / (kappa * (s2 + z * z) ** 1.5)

    below = quad(integrand, -1, -centre)[0]
    above = quad(integrand, -centre, 1)[0]
    return 0.5 * (below + above)


def numerical_screening(k, eps1, eps2, chi_sheet=0.0):
    """Solve the layered Poisson equation on a grid for a charge sheet
    varying as a plane wave k; return 1/(2 k phi) at the sheet."""
    half = 2400
    step = 0.005 / k
    eps = np.r_[np.full(half, eps2), np.full(half, eps1)]
    if chi_sheet > 0:
        eps[half - 1:half + 1] = 1 + chi_sheet / (2 * step)
    left, right = eps[:-1], eps[1:]
    size = len(left)
    bands = np.zeros((3, size))
    bands[1] = (left + right) * (1 / step + k * k * step / 2)
    bands[0, 1:] = -right[:-1] / step
    bands[2, :-1] = -left[1:] / step
    source = np.zeros(size)
    source[half - 1] = 1.0
    phi = solve_banded((1, 1), bands, source)
    return 1 / (2 * k * phi[half - 1])


def hankel_integral(r, rho):
    """Integral over k of J0(k r)/(1 + rho k) by oscillatory quadrature."""
    return mp.quadosc(lambda k: mp.besselj(0, k * r) / (1 + rho * k),
                      [0, mp.inf],
                      zeros=lambda n: mp.pi * (n - mp.mpf(1) / 4) / r)


kappa = average(eps_vacuum, eps_oxide)
rho = chi / (2 * kappa)

# Gauss's law on spheres whose centre is not on the interface
for centre in (-0.5, 0.3, 0.6):
    flux = displacement_flux(eps_vacuum, eps_oxide, centre)
    assert abs(flux - 1) < 1e-7

# Bare interface: the grid solution must give the arithmetic mean
for eps2 in (eps_oxide, 12.0):
    for k in (0.1, 1.0):
        found = numerical_screening(k, eps_vacuum, eps2)
        assert abs(found / average(eps_vacuum, eps2) - 1) < 1e-4

# Channel: the grid layer has thickness 0.01/k, which limits the agreement
# with an infinitely thin sheet to a few parts in a thousand
for k in (0.2, 0.5, 1.0):
    found = numerical_screening(k, eps_vacuum, eps_oxide, chi)
    assert abs(found / (kappa * (1 + rho * k)) - 1) < 3e-3

# Real-space forms against direct quadrature
assert abs(hankel_integral(distance, 0) * distance - 1) < 1e-6
for r in (1.0, distance):
    direct = hankel_integral(r, rho) * r
    assert abs(direct / channel_ratio(r, rho) - 1) < 1e-6

# Large-distance series: scaled remainder after the second term tends to 9
x = mp.mpf(100)
remainder = (channel_ratio(x, 1) - 1 + 1 / x**2) * x**4
assert abs(remainder - 9) < 0.03

energy = bare_energy(distance, kappa)
energy_vacuum = bare_energy(distance, eps_vacuum)
energy_oxide = bare_energy(distance, eps_oxide)
wrong_mean = 0.5 * (energy_vacuum + energy_oxide)
assert abs(energy - 59) < 0.5
assert energy_oxide < energy < energy_vacuum
ratio = float(channel_ratio(distance, rho))
assert abs(ratio - 1) < 0.02
kappa_fast = average(eps_vacuum, eps_oxide_fast)

print(f"e^2/(4 pi eps0) = {coulomb:.2f} meV nm")
print(f"dielectric constant of vacuum = {eps_vacuum:.1f}")
print(f"static dielectric constant of oxide = {eps_oxide:.1f}")
print(f"average dielectric constant kappa = {kappa:.2f}")
print(f"separation r = {distance:.1f} nm")
print(f"interaction at the interface = {energy:.2f} meV")
print(f"same interaction = {energy * 1e-3 * const.e:.3e} J")
print(f"interaction in vacuum only = {energy_vacuum:.2f} meV")
print(f"interaction in oxide only = {energy_oxide:.2f} meV")
print(f"mistaken mean of these two energies = {wrong_mean:.2f} meV")
print(f"channel susceptibility chi = {chi:.1f} nm")
print(f"channel screening length rho = {rho:.3f} nm")
print(f"(rho/r)^2 at r = 10 nm: {(rho / distance)**2:.4f}")
print(f"9 (rho/r)^4 at r = 10 nm: {9 * (rho / distance)**4:.4f}")
print("r (nm), asymptotic (meV), with channel (meV), ratio:")
for r in (1.0, 2.0, 5.0, 10.0, 20.0, 50.0):
    limit = bare_energy(r, kappa)
    factor = float(channel_ratio(r, rho))
    print(f"  {r:5.1f}  {limit:8.2f}  {limit * factor:8.2f}  {factor:.4f}")
print(f"rough fast dielectric constant of oxide = {eps_oxide_fast:.1f}")
print(f"average with the fast value = {kappa_fast:.2f}")
print(f"interaction with the fast value = "
      f"{bare_energy(distance, kappa_fast):.1f} meV")
print("all assertions hold")
```

It prints:

```
e^2/(4 pi eps0) = 1439.96 meV nm
dielectric constant of vacuum = 1.0
static dielectric constant of oxide = 3.9
average dielectric constant kappa = 2.45
separation r = 10.0 nm
interaction at the interface = 58.77 meV
same interaction = 9.417e-21 J
interaction in vacuum only = 144.00 meV
interaction in oxide only = 36.92 meV
mistaken mean of these two energies = 90.46 meV
channel susceptibility chi = 5.0 nm
channel screening length rho = 1.020 nm
(rho/r)^2 at r = 10 nm: 0.0104
9 (rho/r)^4 at r = 10 nm: 0.0010
r (nm), asymptotic (meV), with channel (meV), ratio:
    1.0    587.74    440.94  0.7502
    2.0    293.87    258.08  0.8782
    5.0    117.55    113.71  0.9673
   10.0     58.77     58.21  0.9904
   20.0     29.39     29.31  0.9975
   50.0     11.75     11.75  0.9996
rough fast dielectric constant of oxide = 2.1
average with the fast value = 1.55
interaction with the fast value = 92.9 meV
all assertions hold
```
